# Field-driven topological band inversion in antiparallel MoTe2-WSe2

## 1. Symmetry fixes the coupling

Let a MoTe2 state \(|M\rangle\) and a WSe2 state \(|W'\rangle\) become degenerate at a momentum that a threefold rotation \(\mathcal C\) leaves unchanged. Let their eigenvalues under \(\mathcal C\) be \(c_M\) and \(c_W\), and let \(\mathbf k\) be the distance from that momentum. The Hamiltonian obeys \(H(R\mathbf k)=\mathcal C H(\mathbf k)\mathcal C^{-1}\), where \(R\) rotates by \(120^\circ\). The coupling \(f(\mathbf k)=\langle W'|H(\mathbf k)|M\rangle\) therefore satisfies

\[
f(R\mathbf k)=\frac{c_W}{c_M}f(\mathbf k).
\]

If the eigenvalues agree, a constant is allowed and the levels repel. If \(c_W/c_M=\omega^{-1}\), with \(\omega=e^{2\pi i/3}\), the constant vanishes and the leading term is \(f=-v k_-\), where \(k_\pm=k_x\pm ik_y\). The levels then cross, and the crossing is a Dirac point whose mass is set by the electric field.

The slope \(v\) has the dimension of energy times length. The kinetic energy supplies \(\hbar^2\kappa/2m_M\), where \(\kappa\) is the moiré corner momentum. What remains is a function of tunnelling divided by a level distance. The sections below determine the eigenvalues, this function and the critical field.

An in-plane offset between the two layers' orbitals is not the deciding condition. What matters is where the MoTe2 orbital sits relative to the zeros of the tunnelling.

## 2. Model and conventions

M denotes MoTe2 and W denotes WSe2. Energies are electron energies measured from the M valence-band top, so holes collect at energy maxima. Each layer's momentum \(\mathbf p\) is measured from its own band top. In one valley the envelope Hamiltonian is

\[
H=\begin{pmatrix}
-\dfrac{\hbar^2p^2}{2m_M}+V_M(\mathbf r)&T(\mathbf r)\\
T^\dagger(\mathbf r)&E_W-\dfrac{\hbar^2p^2}{2m_W}+V_W(\mathbf r)
\end{pmatrix}.
\]

The lattices are aligned, with constants \(a_M>a_W\). Their corner momenta differ by \(\mathbf q_0=\mathbf K_W-\mathbf K_M=\kappa\hat{\mathbf x}\), with

\[
\kappa=\frac{4\pi}{3}\left(\frac1{a_W}-\frac1{a_M}\right)=\frac{4\pi}{3L},\qquad
L=\frac{a_Ma_W}{a_M-a_W}.
\]

The vectors \(\mathbf q_j=R^j\mathbf q_0\), \(j=0,1,2\), sum to zero. The M potential is

\[
V_M=2V\sum_{\mathbf g}\cos(\mathbf g\cdot\mathbf r+\phi),\quad
\mathbf g\in\{\mathbf q_1-\mathbf q_0,\ \mathbf q_2-\mathbf q_1,\ \mathbf q_0-\mathbf q_2\}.
\]

The origin is a metal-on-metal (MM) site. With \(V>0\) and \(|\phi|<60^\circ\), \(V_M\) is largest there. That M holes sit at MM is a premise of the main result; Section 6 shows what happens otherwise. \(V_W\) is zero unless stated.

## 3. Tunnelling carries a threefold phase

The top M state has orbital angular momentum \(2\) and spin \(1/2\), so \(J_M=5/2\). Rotating the W layer by \(180^\circ\) brings its opposite valley to the same region of momentum, so \(J_W=-5/2\). Tunnelling between these states flips spin. Spin-orbit coupling permits this because the bilayer has no horizontal mirror plane.

Let \(t(\boldsymbol\rho)=\langle J_M\text{ at }\boldsymbol\rho|H|J_W\text{ at }0\rangle\). A rotation \(U_\alpha\) multiplies a centred state by \(e^{-i\alpha J}\), so a displaced state obeys \(|J\text{ at }R_\alpha\boldsymbol\rho\rangle=e^{i\alpha J}U_\alpha|J\text{ at }\boldsymbol\rho\rangle\). In the two-centre approximation the hopping depends only on the two orbitals and their separation, so \(H\) can be treated as invariant under this rotation. Hence

\[
t(R_\alpha\boldsymbol\rho)=e^{i\alpha(J_W-J_M)}t(\boldsymbol\rho)=e^{-5i\alpha}t(\boldsymbol\rho).
\]

For \(\alpha=2\pi/3\) the factor is \(\omega^{-5}=\omega\). Changing variables in the Fourier integral gives \(\tilde t(R\mathbf k)=\omega\,\tilde t(\mathbf k)\).

The Bloch matrix element contains the sums

\[
\sum_{\mathbf R_M,\mathbf R_W}e^{-i(\mathbf K_M+\mathbf p)\cdot\mathbf R_M}\,t(\mathbf R_M-\mathbf R_W)\,e^{i(\mathbf K_W+\mathbf p')\cdot\mathbf R_W}.
\]

Writing \(t\) as a Fourier integral, each lattice sum fixes momentum up to a reciprocal vector of its own layer:

\[
\mathbf k=\mathbf K_M+\mathbf p+\mathbf G_M=\mathbf K_W+\mathbf p'+\mathbf G_W .
\]

The amplitude is \(\tilde t(\mathbf k)/\sqrt{\Omega_M\Omega_W}\), with \(\Omega\) the layer cell areas. Tunnelling across the layer spacing is smooth in the plane, so large \(\mathbf k\) is suppressed. The three smallest choices are \(\mathbf k\simeq R^j\mathbf K_W\), with \(\mathbf G_W=R^j\mathbf K_W-\mathbf K_W\) and \(\mathbf G_M=R^j\mathbf K_M-\mathbf K_M\). Subtraction gives \(\mathbf p=\mathbf p'+\mathbf q_j\). Neglecting the variation of \(\tilde t\) over the small momentum \(\mathbf p'\),

\[
T(\mathbf r)=w\sum_{j=0}^2\omega^j e^{i\mathbf q_j\cdot\mathbf r}.
\]

The phase of the W orbital is chosen to make \(w>0\).

This was tested by an atom-by-atom sum over a bilayer with 14 M cells matching 15 W cells along each side. The hopping was \((\rho_-/a_M)^5e^{-\rho^2/2s^2}\), with \(\rho_-=\rho_x-i\rho_y\) and \(s=0.25\) nm. From the W band top, the amplitudes to \(\mathbf q_0,\mathbf q_1,\mathbf q_2\) had ratios \(1,\omega,\omega^2\) within \(10^{-5}\). The amplitude to \(-2\mathbf q_0\) was below \(10^{-3}\) of the first.

**Zeros of the tunnelling.** Define three sites by \(e^{i\mathbf q_j\cdot\mathbf r_l}=\omega^{-lj}\); \(\mathbf r_0\) is MM. Then

\[
T(\mathbf r_l)=w\sum_j\omega^{(1-l)j}=3w\,\delta_{l1}.
\]

For a small displacement \(\mathbf s\), use \(\mathbf q_j\cdot\mathbf s=\frac{\kappa}{2}(s_+\omega^{-j}+s_-\omega^j)\) in \(e^{i\mathbf q_j\cdot\mathbf s}\simeq1+i\mathbf q_j\cdot\mathbf s\). The surviving terms are

\[
T(\mathbf r_0+\mathbf s)\simeq\tfrac{3i}{2}w\kappa s_+,\qquad
T(\mathbf r_2+\mathbf s)\simeq\tfrac{3i}{2}w\kappa s_- .
\]

The phase of \(T\) winds by \(+1\) around MM and by \(-1\) around the other zero.

## 4. The levels that cross

The W band top, \(\mathbf p=0\), tunnels to M momenta \(\mathbf q_j\). These form one corner of the M moiré zone and have equal kinetic energy \(-\varepsilon_M\), where \(\varepsilon_M=\hbar^2\kappa^2/2m_M\). Within these three waves,

\[
V_M|\mathbf q_j\rangle=V\left(e^{i\phi}|\mathbf q_{j+1}\rangle+e^{-i\phi}|\mathbf q_{j-1}\rangle\right).
\]

The combinations \(|l\rangle=3^{-1/2}\sum_j\omega^{lj}|\mathbf q_j\rangle\) are eigenstates, because the coefficient of \(|\mathbf q_j\rangle\) is multiplied by \(V(e^{i\phi}\omega^{-l}+e^{-i\phi}\omega^l)\). Hence

\[
E_l=-\varepsilon_M+2V\cos\!\left(\phi-\frac{2\pi l}{3}\right).
\]

At \(\mathbf r_l\) the three waves of \(|l\rangle\) add in phase. The highest state for \(|\phi|<60^\circ\) is \(|0\rangle\), centred on MM.

Tunnelling from the W top gives

\[
T|W,0\rangle=w\sum_j\omega^j|\mathbf q_j\rangle=\sqrt3\,w\,|1\rangle .
\]

It does not reach \(|0\rangle\). This selection rule survives the inclusion of further plane waves. A rotation \(\mathcal R\) of the envelopes about MM turns \(T\) into \(\omega^{-1}T\), so \(H\) is invariant under \(\mathcal C=\mathcal R\,\mathrm{diag}(1,\omega^{-1})\). Then \(|0\rangle\) has eigenvalue \(1\) and the W top has \(\omega^{-1}\), the case selected in Section 1.

The W top does mix with \(|1\rangle\). The eigenvalues \(E\) of that pair satisfy \((E_W-E)(E_1-E)=3w^2\). Setting \(E=E_0\) and \(g=E_0-E_1\) gives the crossing condition

\[
\boxed{E_W^c=E_0-\frac{3w^2}{g}.}
\]

It is exact for the four waves kept. The next M waves lie about \(3\varepsilon_M\) lower and the next W waves about \(3\varepsilon_W\) lower, so the truncation needs \(V\ll3\varepsilon_M\) and \(w\ll3\varepsilon_W\).

## 5. Dirac slope

At distance \(\mathbf k\) from the corner, the M kinetic energy is

\[
-\frac{\hbar^2|\mathbf q_j+\mathbf k|^2}{2m_M}
=-\varepsilon_M-\frac{\hbar^2k^2}{2m_M}-\frac{\hbar^2}{m_M}\mathbf k\cdot\mathbf q_j .
\]

The last term depends on \(j\) and mixes the corner states:

\[
\langle1|\mathbf k\cdot\mathbf q_j|0\rangle
=\frac13\sum_j\omega^{-j}\frac{\kappa}{2}(k_+\omega^{-j}+k_-\omega^j)
=\frac{\kappa}{2}k_- .
\]

Thus \(\langle1|H|0\rangle=-(\hbar^2\kappa/2m_M)k_-\). At the crossing, write \(|W'\rangle=\cos\theta|W\rangle+\sin\theta|1\rangle\). The \(|1\rangle\) row of the eigenvalue equation at energy \(E_0\) is \(\sqrt3w\cos\theta-g\sin\theta=0\), so \(\tan\theta=\sqrt3w/g\). The W plane wave has no linear kinetic term at its top. Therefore

\[
\boxed{f=-vk_-,\qquad v=\frac{\hbar^2\kappa}{2m_M}\frac{\sqrt3\,w}{\sqrt{g^2+3w^2}}.}
\]

For \(\sqrt3w\ll g\), \(v\) is proportional to \(w/g\). For \(\sqrt3w\gg g\), this four-wave expression tends to \(\hbar^2\kappa/2m_M\), because \(|W'\rangle\) is then almost entirely \(|1\rangle\).

These formulas take the tunnelling as independent of \(\mathbf p'\). Its linear variation couples the W wave directly to \(|0\rangle\). Symmetry gives this term the same form \(k_-\), so it changes \(v\) but not the winding. For the hopping used in the test of Section 3 and the parameters of Section 8, the change is about 10%.

## 6. Chern number and control cases

To first order in \(\mathbf k\), and apart from a term common to both levels, the Hamiltonian in the basis \((M,W')\) is

\[
H_2=\begin{pmatrix}\delta&-vk_+\\-vk_-&-\delta\end{pmatrix},\qquad
\delta=\frac{E_M-E_{W'}}2 .
\]

In Pauli matrices this is \(\mathbf d\cdot\boldsymbol\sigma\) with \(\mathbf d=(-vk_x,vk_y,\delta)\). With Berry connection \(\mathbf A=i\langle u|\nabla_{\mathbf k}u\rangle\), the upper band has curvature

\[
\Omega=-\frac{\mathbf d\cdot(\partial_{k_x}\mathbf d\times\partial_{k_y}\mathbf d)}{2|\mathbf d|^3}
=\frac{\delta v^2}{2(v^2k^2+\delta^2)^{3/2}} .
\]

The cross product is \((0,0,-v^2)\), which accounts for the sign. Integration gives

\[
\frac1{2\pi}\int\Omega\,d^2k
=\frac{\delta v^2}{2}\int_0^\infty\frac{k\,dk}{(v^2k^2+\delta^2)^{3/2}}
=\frac12\operatorname{sgn}\delta .
\]

As the W level rises, \(\delta\) changes from positive to negative and the upper-band Chern number changes by \(-1\). The two levels also have different curvatures, which adds a \(k^2\) term to \(\delta\). In the example of Section 8 this term exceeds \(vk\) beyond about \(0.05\ \mathrm{nm}^{-1}\), so \(H_2\) is quantitative only very near the crossing. The Chern change is fixed there, in the limit \(\delta\to0\), and is not affected. Before inversion, \(w\) can be reduced to zero without closing the gap below the upper band. An isolated M envelope has a real potential and even kinetic energy, so its curvature is odd in momentum and \(C=0\). Hence \(C=0\) becomes \(C=-1\) just past the crossing. This argument does not exclude further gap closings at larger inversion, so a finite step must be checked numerically, as in Section 8. The time-reversed valley has \(C=+1\), and the total charge Hall response of equally filled valleys vanishes.

If the M orbital sits at \(\mathbf r_2\), the matrix element \(\langle1|\mathbf k\cdot\mathbf q_j|2\rangle\) equals \(\kappa k_+/2\), and the inverted band has \(C=+1\). If it sits at \(\mathbf r_1\), the W top couples directly to it and the levels repel by \(2\sqrt3w\). In each case the Chern change is minus the winding of \(T\) at the M site.

A weak \(V_W\) does not alter this rule, because the nondegenerate \(\mathbf p=0\) state keeps its rotation eigenvalue wherever \(V_W\) peaks. Weak uniaxial strain adds a constant to \(f\). The equation \(f=0\) then has a displaced solution, so the Dirac crossing moves away from the corner but is not removed at leading order.

## 7. A direct gap need not make an insulator

The M band has equal minima at \(+\mathbf q_0\) and \(-\mathbf q_0\), but the W top meets only the first. After inversion, the M minimum at \(+\mathbf q_0\) belongs to the lower band, while that at \(-\mathbf q_0\) belongs to the upper band. Without tunnelling shifts and warping these energies coincide, leaving no global gap.

Second-order tunnelling separates them. Put \(\varepsilon_W=\hbar^2\kappa^2/2m_W\) and take weak \(V\), with \(w\ll g\), at the crossing. An M wave \(\mathbf p\) tunnels to W waves \(\mathbf p-\mathbf q_l\) with amplitude \(w\omega^{-l}\).

- At \(+\mathbf q_0\), the contributions to \(\mathbf p=0\) cancel. The six waves \(\mathbf q_j-\mathbf q_l\) each have squared amplitude \(w^2/3\) and lie \(3\varepsilon_W\) lower. The upward shift is \(2w^2/(3\varepsilon_W)\).
- At \(-\mathbf q_0\), the M waves are \(-\mathbf q_j\). Terms with \(l=j\) reach three waves \(-2\mathbf q_j\), with total squared amplitude \(w^2\) and distance \(4\varepsilon_W\). Terms with \(l\ne j\) reach the third vector \(\mathbf q_m=-\mathbf q_j-\mathbf q_l\). Two paths add to \((w/\sqrt3)(\omega^{-j}+\omega^{-l})=-(w/\sqrt3)\omega^{-m}\), with total squared amplitude \(w^2\) and distance \(\varepsilon_W\). The shift is \(5w^2/(4\varepsilon_W)\).

The difference is

\[
E(-\mathbf q_0)-E(+\mathbf q_0)\simeq\frac{7w^2}{12\varepsilon_W}.
\]

This is the global gap when \(\Delta'\), defined below, exceeds it and the lower band is highest at \(+\mathbf q_0\). It assumes momentum-independent tunnelling and, being a difference of two shifts, is sensitive to that assumption (Section 8). If the M energy there is \(E_0+\beta k^2\) before coupling to \(W'\), second-order perturbation gives the lower branch \(E_0+(\beta-v^2/\Delta')k^2\), with \(\Delta'=E_{W'}-E_M\). The condition is \(\Delta'<v^2/\beta\). Further inversion moves the maximum away from the corner and shrinks the gap. In the example of Section 8, \(v^2/\beta\simeq0.34\) meV, and the global gap closes between 0.40 and 0.45 meV past the crossing.

## 8. Numerical implementation and example

Use \(\mathbf b_1=\mathbf q_1-\mathbf q_0\) and \(\mathbf b_2=\mathbf q_2-\mathbf q_0\). Take M waves \(\mathbf k+\mathbf G\) and W waves \(\mathbf k+\mathbf G-\mathbf q_0\). The tunnelling element is \(w\omega^j\) when \(\mathbf G_M-\mathbf G_W=\mathbf q_j-\mathbf q_0\). The calculations below keep momenta within \(2.75|\mathbf b_1|\). Corner energies use a basis centred on that corner, which preserves the threefold rotation. Chern numbers use overlap phases on a \(24\times24\) grid; with the connection above, \(C\) is minus the summed plaquette phase divided by \(2\pi\).

The rough masses are \(m_M=0.6m_e\) and \(m_W=0.4m_e\). The model lattices use \(a_M=0.355\) nm and \(a_W=14a_M/15=0.3313\) nm; the second value is set by the commensurate cell, not by measurement. These inputs give \(L=4.97\) nm, \(\kappa=0.843\ \mathrm{nm}^{-1}\), \(\varepsilon_M=45.1\) meV and \(\varepsilon_W=67.7\) meV. The moiré parameters are \(V=5\) meV, \(\phi=15^\circ\) and \(w=1.5\) meV.

**Crossing.** The corner levels are \(-35.45\), \(-47.69\) and \(-52.18\) meV, so \(g=12.25\) meV. The closed formula gives

\[
E_W^c=-35.45-\frac{3(1.5)^2}{12.25}=-36.00\ \mathrm{meV}.
\]

Plane waves give \(-35.11\) meV. The outer M waves explain most of the difference. To second order in \(V\), three waves at \(2\kappa\) and six at \(\sqrt7\kappa\) raise \(E_0\) by

\[
\frac{4V^2\cos^2\phi}{3\varepsilon_M}+\frac{V^2}{3\varepsilon_M}\simeq0.87\ \mathrm{meV}.
\]

**Slope.** The prefactor is \(\varepsilon_M/\kappa=53.5\) meV nm and the mixing factor is \(0.208\), giving \(v=11.1\) meV nm. The plane-wave value is 10.6 meV nm, or \(v/\hbar=1.6\times10^4\) m/s.

**Field.** Let \(F\) be the field in the hBN next to the W layer, pointing from M to W. While W holds no charge, continuity of normal displacement gives

\[
E_W=-\Delta_0+eFd\,\frac{\varepsilon_{\rm hBN}}{\varepsilon_{\rm TMD}} .
\]

For rough values \(\Delta_0=220\) meV, \(d=0.7\) nm and permittivities 3 and 7, the lever arm is \(0.30\,e\) nm. Thus

\[
F_c=\frac{0.220-0.0351}{0.30}\ \mathrm{V/nm}\simeq0.62\ \mathrm{V/nm}=6.2\ \mathrm{MV/cm}.
\]

The hBN field on the M side is different, because the holes in M carry charge. At two holes per cell it is lower by \(en/(\varepsilon_0\varepsilon_{\rm hBN})\simeq0.56\) V/nm, where \(n\) is the hole density. The average of the two hBN fields is then about 0.33 V/nm at the crossing.

**Topology.** With \(E_W\) 3 meV below and above the crossing, the upper-band Chern numbers are 0 and \(-1\). Moving the M potential maximum to the other zero gives \(+1\); moving it to the tunnelling maximum gives 0. In the latter case the smallest corner splitting is 5.18 meV, against 5.20 meV from \(2\sqrt3w\). Adding a W potential of the same form, with amplitude 3 meV and its maximum at any of the three sites, leaves \(C=-1\) at the same \(E_W\).

**Gaps.** At 3 meV past the crossing, the smallest direct gap on the sampled momenta is 1.39 meV (continuous minimisation gives 1.33 meV), but the bands overlap by about 1.5 meV. At 0.1 meV past it, the global gap is 0.016 meV. This equals the calculated corner splitting. The weak-potential formula gives 0.019 meV; for \(V=0.5\) meV and \(w=0.05\) meV, the numerical splitting is 0.984 of the formula. With constant tunnelling, the global gap in the unwarped example is below the thermal energy at 0.3 K, 0.026 meV. Its value is not robust. Keeping the momentum dependence of the hopping of Section 3 raises the corner splitting to 0.062 meV, and other angular forms allowed by the threefold rotation, with the same Gaussian range, give 0.037 and 0.006 meV.

## 9. Relation to real devices

The inputs are in the regime of hBN-encapsulated antiparallel MoTe2-WSe2, but \(V\), \(w\) and \(\Delta_0\) are rough. A 10 meV error in \(\Delta_0\) alone moves \(F_c\) by 0.033 V/nm. The calculated field is about 0.62 of a rough 1 V/nm hBN breakdown scale, which leaves limited room for a larger offset.

The independent-electron assumption is doubtful here. With a permittivity of 7, the Coulomb scale at one moiré period is 41 meV, compared with a first M band width of 36 meV. The surrounding hBN screens less than this, which makes the scale larger unless nearby gates reduce it. If an interaction shift of 41 meV entered the layer offset in full, \(F_c\) would move by about 0.14 V/nm; this is a scale, not a prediction. The model therefore does not establish a spontaneous valley polarization or a quantum anomalous Hall state.

Charge transfer matters even for a small inversion. At two holes per cell, the density is \(9.35\times10^{12}\ \mathrm{cm^{-2}}\), and full transfer between layers would produce 169 meV. The mean W weight of the upper band rises from 0.0019 to 0.0174 (0.0172 on finer grids) between the two sides of the crossing, giving a feedback of 2.6 meV if all holes stay in the upper band. The band overlap moves some holes into the lower band. Filling both bands to a common Fermi level raises the weight to about 0.022 and the feedback to a little over 3 meV. Holes entering W lower its electron energy and oppose the inversion. The two sides are 6 meV apart in \(E_W\). The field step between them, 20 mV/nm without feedback, therefore grows to about 29 mV/nm at this first estimate, or about 31 mV/nm with the overlap included.

Trigonal warping can decide whether there is a global gap. In a one-orbital triangular band, expanding the sum of three nearest-neighbour cosines about the atomic zone corner gives a quadratic term \(3p^2a_M^2/8\) and a cubic term of size \(\sqrt3\,p^3a_M^3/16\) along the strongest directions. Their ratio is \(pa_M/(2\sqrt3)\). Multiplied by \(\varepsilon_M\) at \(p=\kappa\), it gives 3.9 meV at the moiré corner. At 3 meV past the respective crossing, lowering the M energy at \(+\mathbf q_0\) gives a global gap of about 1.1 meV; the opposite sign gives an overlap of about 8.8 meV. Both signs retain \(C=-1\). The one-orbital band with real hopping itself gives the second sign: it is flatter from the atomic corner towards the zone-edge midpoint, which is the direction of \(+\mathbf q_0\), so it raises the M energy there. It is only a scale for MoTe2, whose multi-orbital valence band can have a much smaller warping. The material's sign and size must be taken from a band calculation before insulating behaviour is inferred.

The lower spin-split WSe2 band is also omitted. For a rough spin-conserving tunnelling amplitude of 10 meV and a splitting of 450 meV, its largest local second-order shift is \((3\times10)^2/450=2\) meV. The lower spin-split MoTe2 band is omitted as well. For a rough splitting of 220 meV and the same tunnelling amplitude, it shifts the W top, which lies 35 meV below the M top at the crossing, locally by up to \((3\times10)^2/185\simeq5\) meV. These local values overstate the shifts of the levels themselves. The W wave at \(\mathbf p=0\) reaches three waves of the lower MoTe2 band, each with amplitude 10 meV, and so moves by only about \(3\times10^2/(220+45-35)\simeq1.3\) meV. Such shifts should be included when the potentials and the layer offset are fitted. The remaining values are collected in the numerical output.

## Computed values

```
MoTe2 lattice constant: 0.355 nm
WSe2 lattice constant: 0.3313 nm
moire period: 4.97 nm
corner momentum kappa: 0.8428 1/nm
masses M, W: 0.6, 0.4 electron masses
V, w: 5.0, 1.5 meV; phi: 15.0 degrees
corner kinetic energies M, W: 45.11, 67.66 meV
atom-sum phase step of tunnelling: 120 degrees
|T| at MM, maximum, other zero: 0.00, 4.50, 0.00 meV
winding of T at MM, other zero: 1 -1
corner levels l=0,1,2: -35.45 -47.69 -52.18 meV
level distance g: 12.25 meV
critical W top, closed formula: -36 meV
critical W top, plane waves: -35.11 meV
Dirac slope, closed formula: 11.11 meV nm
Dirac slope, plane waves: 10.62 meV nm
Dirac velocity: 1.61e+04 m/s
zero-field band offset: 220 meV
layer distance: 0.7 nm; eps hBN, TMD: 3.0, 7.0
field lever arm: 0.3 e nm
critical field in hBN: 0.6163 V/nm
critical field in hBN: 6.163 MV/cm
W top shift from crossing, x: 3 meV
field step for x: 10 mV/nm
Chern number before, after: 0 -1
Chern number, M on other zero, on T maximum: 1 0
Chern numbers for three W potential sites (3 meV): -1 -1 -1
avoided crossing on T maximum, plane waves: 5.182 meV
avoided crossing, 2 sqrt(3) w: 5.196 meV
first M band width before inversion: 35.81 meV
direct gap at x: 1.39 meV
global gap at x (negative = overlap): -1.48 meV
global gap at x = 0.1 meV: 0.0163 meV
corner-minimum splitting, plane waves: 0.0163 meV
corner-minimum splitting, weak-V formula: 0.0194 meV
weak-V test ratio, plane waves/formula: 0.9839
warping energy at corner: 3.9 meV
critical W top with warping +, -: -38.81 -31.32 meV
global gap at x with warping +, -: 1.07 -8.77 meV
critical field / rough 1 V/nm breakdown: 0.616
hole density at two per cell: 9.35e+12 1/cm2
Coulomb energy at one period: 41.4 meV
mean W weight before, after: 0.0019, 0.0174
interlayer charging for full transfer: 169 meV
charge-transfer feedback: 2.62 meV
rough spin-conserving w, WSe2 splitting: 10.0, 450.0 meV
upper size of spin-split band shift: 2 meV
thermal energy at 0.3 K: 0.0259 meV
```
